# Equivalent thickness of a cracked barrier coating on a polymer film: a numerical check

```python
# Result under test: parallel cracks (width w, period s) in an impermeable
# coating add to a polymer film of thickness H the equivalent thickness
#     Lambda = (s/pi) ln(1/sin(pi w/(2 s))),   when exp(-4 pi H/s) << 1.
# v(x,z): concentration drop below the outer value divided by the mean
# gradient (a length); v = 0 on cracks, no flux under the coating,
# v = H + Lambda on the far face. x lies along the film, z into it.
# Tests use s = 1; the worked example uses micrometres.
from functools import lru_cache
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.special import jv
from scipy.sparse.linalg import spsolve

pi = np.pi


def added_thickness(w, s):
    return s / pi * np.log(1 / np.sin(pi * w / (2 * s)))


def coating_drop(x, w, s):
    ratio = np.sin(pi * x / s) / np.sin(pi * w / (2 * s))
    return s / pi * np.arccosh(np.maximum(ratio, 1.0))


def mean_square_drop(w, s):
    # integral over the coating of one period, divided by the period
    value = quad(lambda x: coating_drop(x, w, s)**2, w / 2, s / 2,
                 limit=200)[0]
    return 2 * value / s


def finite_film_term(w, s, H):
    return -2*s/pi * np.cos(pi*w/(2*s))**4 * np.exp(-4*pi*H/s)


@lru_cache(maxsize=None)
def crack_modes(w, centre):
    # Cosine moments of T_m(xi)/sqrt(1-xi^2) on a crack in a unit cell
    b = w / 2
    count = max(20000, int(200 / b))
    k = pi * np.arange(1, count + 1)
    moments = np.array([jv(m, k * b) * np.cos(k * centre + m * pi / 2)
                        for m in range(10)])
    return k, moments


def galerkin(w, H, centre=0.5):
    # Unit cell with reflecting sides: solves for the unknown crack flux
    k, moments = crack_modes(w, centre)
    matrix = 2 * (moments * (np.tanh(k * H) / k)) @ moments.T
    unit = np.zeros(len(matrix))
    unit[0] = 1
    y = np.linalg.solve(matrix, unit)
    return 1 / y[0], y / y[0]


def finite_volume(w, H, leak=None, aniso=1.0, nx=160):
    # Half period; leak = polymer thickness equivalent to the coating,
    # aniso = in-plane diffusivity / through-thickness diffusivity
    h = 0.5 / nx
    nz = round(H / h)

    def chain(n):
        diagonal = np.full(n, 2.0)
        diagonal[[0, -1]] = 1
        off = -np.ones(n - 1)
        return sparse.diags([off, diagonal, off], [-1, 0, 1])

    matrix = (sparse.kron(sparse.eye(nz), aniso * chain(nx))
              + sparse.kron(chain(nz), sparse.eye(nx)))
    x = (np.arange(nx) + 0.5) * h
    coating = 0.0 if leak is None else h / (h / 2 + leak)
    contact = np.zeros(nx * nz)
    contact[:nx] = np.where(x < w / 2, 2.0, coating)
    contact[-nx:] += 2
    source = np.zeros(nx * nz)
    source[-nx:] = 2
    u = spsolve((matrix + sparse.diags(contact)).tocsc(), source)
    flux = np.mean(2 * (1 - u[-nx:])) / h
    return 1 / flux, u[:nx] / flux


# --- added thickness from the mixed boundary problem
print("TESTS (lengths in units of s)")
for w in (0.005, 0.05, 0.25, 0.8):
    numeric = galerkin(w, 6.0)[0]
    formula = added_thickness(w, 1.0)
    print(f"w/s={w}: Lambda/s solved {numeric:.5f}, formula {formula:.5f}")
    assert abs(numeric / formula - 1) < 2e-3  # finite number of modes

# --- flux density on the crack
w = 0.25
coefficients = galerkin(w, 6.0)[1]
xi = np.array([0.0, 0.5, 0.9])
chebyshev = np.polynomial.chebyshev.chebval(xi, coefficients)
flux_numeric = chebyshev / (pi * w / 2 * np.sqrt(1 - xi**2))
x = xi * w / 2
flux_formula = np.cos(pi * x) / np.sqrt(
    np.sin(pi * w / 2)**2 - np.sin(pi * x)**2)
assert np.allclose(flux_numeric, flux_formula, rtol=3e-3)
print(f"w/s=0.25: crack-centre flux/mean: solved {flux_numeric[0]:.4f},"
      f" formula {flux_formula[0]:.4f}")

# --- leading finite-thickness term
shift = galerkin(w, 0.6)[0] - galerkin(w, 6.0)[0]
expected = finite_film_term(w, 1.0, 0.6)
assert abs(shift / expected - 1) < 0.01
print(f"w/s=0.25, H/s=0.6: shift/s solved {shift:.4e},"
      f" formula {expected:.4e}")

# --- finite-volume checks: Lambda, drop, leak, anisotropy
total, surface = finite_volume(w, 1.0)
formula = added_thickness(w, 1.0)
assert abs((total - 1) / formula - 1) < 0.02  # first-order edge error
middle = coating_drop(0.5, w, 1.0)
assert abs(surface[-1] / middle - 1) < 0.02
print(f"w/s=0.25: grid Lambda/s {total-1:.4f}; mid-coating drop/s"
      f" grid {surface[-1]:.4f}, formula {middle:.4f}")
leak_shift = total - finite_volume(w, 1.0, leak=200.0)[0]
leak_formula = mean_square_drop(w, 1.0) / 200.0
assert abs(leak_shift / leak_formula - 1) < 0.03
print(f"leak t/s=200: reduction/s grid {leak_shift:.3e},"
      f" formula {leak_formula:.3e}")
aniso_numeric = finite_volume(w, 1.0, aniso=2.0)[0] - 1
assert abs(aniso_numeric / (formula / np.sqrt(2)) - 1) < 0.03
print(f"Dx/Dz=2: Lambda/s grid {aniso_numeric:.4f},"
      f" formula {formula/np.sqrt(2):.4f}")

# --- alternating gaps s/2 and 3s/2, narrow cracks, thick film
narrow = 0.005
uneven = galerkin(narrow, 6.0, centre=0.25)[0]
uneven_formula = (added_thickness(narrow, 1.0)
                  + np.log(1 / np.sin(pi / 4)) / pi)
assert abs(uneven / uneven_formula - 1) < 1e-3
print(f"gaps s/2, 3s/2: Lambda/s solved {uneven:.5f},"
      f" formula {uneven_formula:.5f}")

# --- half-round notch: a periodic line source is constant on its wall


def line_field(zeta):
    return np.log(np.abs(2 * np.sin(pi * zeta))) / pi


wall = line_field(narrow / 2 * np.exp(1j * np.linspace(0, pi, 61)))
assert np.ptp(wall) < 1e-4
assert abs(line_field(0.2 + 3j) - 3) < 1e-6
assert abs(line_field(0.2 + 1e-5j) - line_field(0.2)) / 1e-5 < 1e-3
notch_gain = added_thickness(narrow, 1.0) + np.mean(wall)
assert abs(notch_gain - np.log(2) / pi) < 1e-4
print(f"notch: reduction/s field {notch_gain:.5f},"
      f" formula {np.log(2)/pi:.5f}")

# --- how thick is thick, for narrow cracks
thick = galerkin(narrow, 6.0)[0]
for H in (0.25, 0.5, 1.0):
    actual = H + galerkin(narrow, H)[0]
    error = 100 * (H + thick - actual) / actual
    print(f"w/s=0.005, H/s={H}: H+Lambda too large by {error:.2g} %")

# --- worked example; rough typical inputs
H, s, w, coat = 12.0, 20.0, 0.1, 0.05      # um
bare, intact = 40.0, 0.5                   # g/(m2 day)
T, vapour_pressure = 311.0, 6000.0         # K, Pa
air_diffusivity, molar_mass = 2.8e-5, 0.018015   # m2/s, kg/mol
still_air, aniso = 5000.0, 1.2             # um, ratio

Lam = added_thickness(w, s)
total = H + Lam
print("EXAMPLE")
print(f"film H = {H} um, period s = {s} um, width w = {w} um,"
      f" coating {coat} um")
print(f"bare film {bare} g/(m2 day), intact coating {intact} g/(m2 day)")
print(f"T = {T} K, vapour pressure difference = {vapour_pressure} Pa")
print(f"sigma = {np.sin(pi*w/(2*s)):.6f}, ln(1/sigma) = {pi*Lam/s:.4f}")
print(f"Lambda = {Lam:.2f} um, H + Lambda = {total:.2f} um")
print(f"narrow-crack Lambda = {s/pi*np.log(2*s/(pi*w)):.2f} um")
print(f"open fraction w/s = {100*w/s:.2f} %")
print(f"flux / bare flux = {100*H/total:.1f} %")
print(f"transmission = {bare*H/total:.2f} g/(m2 day)")
print(f"open-area estimate = {bare*w/s:.2f} g/(m2 day),"
      f" too small by factor {H/total*s/w:.1f}")
drop = coating_drop(s / 2, w, s)
print(f"mid-coating drop v = {drop:.2f} um, concentration there ="
      f" {100*(1-drop/total):.1f} % of crack value")
fine = added_thickness(w / 10, s / 10)
print(f"s = {s/10} um, w = {w/10} um: Lambda = {fine:.2f} um,"
      f" transmission = {bare*H/(H+fine):.1f} g/(m2 day)")

# Polymer permeability expressed through vapour concentration, m2/s
vapour = vapour_pressure * molar_mass / (constants.R * T)
permeability = bare * 1e-3 / constants.day * H * 1e-6 / vapour
speed = np.sqrt(8 * constants.R * T / (pi * molar_mass))
knudsen = w * 1e-6 * speed / 3
crack_diffusivity = 1 / (1 / air_diffusivity + 1 / knudsen)
gas_side = permeability * ((still_air + Lam) / air_diffusivity
                           + coat * s / w / crack_diffusivity)
leak_thickness = H * (bare / intact - 1)
print(f"polymer permeability = {permeability:.2e} m2/s, air"
      f" {air_diffusivity:.1e} m2/s, crack {crack_diffusivity:.1e} m2/s")
print(f"still air layer = {still_air:.0f} um, Dx/Dz = {aniso}")
print(f"coating leak equivalent t = {leak_thickness:.0f} um")

uneven_film = s * (galerkin(w / s, H / s, centre=0.25)[0]
                   - galerkin(w / s, H / s)[0])
effects = [
    ("finite thickness", finite_film_term(w, s, H)),
    ("coating leak, first order", -mean_square_drop(w, s) / leak_thickness),
    ("gas-side resistance", gas_side),
    ("anisotropy", Lam * (1 / np.sqrt(aniso) - 1)),
    ("gaps s/2 and 3s/2", uneven_film),
    ("half-round notch", -s / pi * np.log(2)),
    ("crack width doubled", added_thickness(2 * w, s) - Lam),
]
print("NEGLECTED EFFECTS: change of H+Lambda; change of flux")
for name, change in effects:
    percent = 100 * (total / (total + change) - 1)
    print(f"{name}: {change:+.4f} um; {percent:+.2f} %")

print("all tests passed")
```

Running it gives:

```
TESTS (lengths in units of s)
w/s=0.005: Lambda/s solved 1.54260, formula 1.54277
w/s=0.05: Lambda/s solved 0.81009, formula 0.81016
w/s=0.25: Lambda/s solved 0.30574, formula 0.30575
w/s=0.8: Lambda/s solved 0.01597, formula 0.01597
w/s=0.25: crack-centre flux/mean: solved 2.6139, formula 2.6131
w/s=0.25, H/s=0.6: shift/s solved -2.4640e-04, formula -2.4651e-04
w/s=0.25: grid Lambda/s 0.3084; mid-coating drop/s grid 0.5169, formula 0.5140
leak t/s=200: reduction/s grid 6.791e-04, formula 6.708e-04
Dx/Dz=2: Lambda/s grid 0.2185, formula 0.2162
gaps s/2, 3s/2: Lambda/s solved 1.65292, formula 1.65308
notch: reduction/s field 0.22064, formula 0.22064
w/s=0.005, H/s=0.25: H+Lambda too large by 1.5 %
w/s=0.005, H/s=0.5: H+Lambda too large by 0.058 %
w/s=0.005, H/s=1.0: H+Lambda too large by 8.7e-05 %
EXAMPLE
film H = 12.0 um, period s = 20.0 um, width w = 0.1 um, coating 0.05 um
bare film 40.0 g/(m2 day), intact coating 0.5 g/(m2 day)
T = 311.0 K, vapour pressure difference = 6000.0 Pa
sigma = 0.007854, ln(1/sigma) = 4.8467
Lambda = 30.86 um, H + Lambda = 42.86 um
narrow-crack Lambda = 30.86 um
open fraction w/s = 0.50 %
flux / bare flux = 28.0 %
transmission = 11.20 g/(m2 day)
open-area estimate = 0.20 g/(m2 day), too small by factor 56.0
mid-coating drop v = 35.27 um, concentration there = 17.7 % of crack value
s = 2.0 um, w = 0.01 um: Lambda = 3.09 um, transmission = 31.8 g/(m2 day)
polymer permeability = 1.33e-10 m2/s, air 2.8e-05 m2/s, crack 1.2e-05 m2/s
still air layer = 5000 um, Dx/Dz = 1.2
coating leak equivalent t = 948 um
NEGLECTED EFFECTS: change of H+Lambda; change of flux
finite thickness: -0.0068 um; +0.02 %
coating leak, first order: -1.0390 um; +2.48 %
gas-side resistance: +0.0240 um; -0.06 %
anisotropy: -2.6884 um; +6.69 %
gaps s/2 and 3s/2: +1.9262 um; -4.30 %
half-round notch: -4.4127 um; +11.48 %
crack width doubled: -4.4125 um; +11.48 %
all tests passed
```
